\section*{The Kurtosis–Skewness Bound for Implanted Range Profiles}

Before a row of tabulated range moments is used to generate a doping profile, one has to decide whether to accept it. Suppose the row gives a mean depth, a width, a skewness $\gamma$ and a kurtosis $\beta$. Some pairs $(\gamma,\beta)$ belong to no distribution of stopped ions, and no non-negative fitting function can reproduce them. The test is $\beta\ge 1+\gamma^2$. What follows proves it, shows that no stronger test can be built from $\gamma$ and $\beta$ on positivity alone, and states when a violation justifies rejecting the row.

\section{Assumptions and conventions}

Let $N(x)$ be the concentration of implanted ions at depth $x$, and let $\Phi=\int N\,dx>0$ be the dose retained in the target. The average of a function $f$ over the stopped ions is
\begin{equation}
\langle f\rangle=\frac{1}{\Phi}\int f(x)\,N(x)\,dx .
\end{equation}
The mean depth $R$, the standard deviation $s$ and the standardized depth $z$ are
\begin{equation}
R=\langle x\rangle,\qquad s^2=\langle (x-R)^2\rangle,\qquad z=\frac{x-R}{s},
\end{equation}
and the two shape parameters are
\begin{equation}
\gamma=\langle z^3\rangle,\qquad \beta=\langle z^4\rangle .
\end{equation}
Here $\beta$ is the full kurtosis, which equals 3 for a Gaussian. Some tables list the excess kurtosis $\beta-3$ instead.

Three assumptions are made.
\begin{enumerate}
\item $N(x)\ge 0$ at every depth.
\item $s>0$, so that $z$ is defined.
\item $\langle x^4\rangle$ is finite. An ion of finite energy has a finite greatest range, so this holds for an as-implanted profile. It also holds for model profiles with exponential tails.
\end{enumerate}
Ions concentrated at isolated depths are admitted as limiting cases; integrals then become sums over those depths.

\section{The bound}

\paragraph{Lemma 1.} The standardized depth satisfies $\langle z\rangle=0$ and $\langle z^2\rangle=1$.

\emph{Proof.} By the definitions, $\langle z\rangle=(\langle x\rangle-R)/s=0$ and $\langle z^2\rangle=\langle(x-R)^2\rangle/s^2=1$. The dose, the unit of length and the position of the peak have dropped out.

\paragraph{Lemma 2.} For all real $a,b,c$,
\begin{equation}
\langle(a+bz+cz^2)^2\rangle=(a+c)^2+(b+\gamma c)^2+c^2(\beta-1-\gamma^2).
\label{eq:squares}
\end{equation}

\emph{Proof.} Expand the square, average term by term, and insert Lemma 1:
\begin{align}
\langle(a+bz+cz^2)^2\rangle
&=a^2+b^2\langle z^2\rangle+c^2\langle z^4\rangle
+2ab\langle z\rangle+2ac\langle z^2\rangle+2bc\langle z^3\rangle\nonumber\\
&=a^2+b^2+\beta c^2+2ac+2\gamma bc .
\end{align}
Now complete two squares, using $a^2+2ac=(a+c)^2-c^2$ and $b^2+2\gamma bc=(b+\gamma c)^2-\gamma^2c^2$. The terms left over are $\beta c^2-c^2-\gamma^2c^2$, which is the last term of (\ref{eq:squares}).

\paragraph{Theorem 1.} Under the three assumptions,
\begin{equation}
\beta\ge 1+\gamma^2 .
\label{eq:bound}
\end{equation}
Equality holds if and only if all ions lie at two depths. A profile with a finite concentration everywhere therefore obeys the strict inequality.

\emph{Proof.} In (\ref{eq:squares}) choose $c=1$, $b=-\gamma$, $a=-1$. The first two squares vanish, and
\begin{equation}
\langle (z^2-\gamma z-1)^2\rangle=\beta-1-\gamma^2 .
\label{eq:witness}
\end{equation}
The left side averages a square with the non-negative weight $N/\Phi$, so it cannot be negative. This proves (\ref{eq:bound}).

Equality requires $z^2-\gamma z-1=0$ wherever there are ions. This equation has the two roots
\begin{equation}
z_\pm=\tfrac12\left(\gamma\pm\sqrt{\gamma^2+4}\right),
\label{eq:roots}
\end{equation}
so the ions occupy at most two depths, and $s>0$ excludes a single one. Conversely, let all ions lie at $z=u$ and $z=v$. Then $(z-u)(z-v)=z^2-(u+v)z+uv$ vanishes for every ion. Its average gives $1+uv=0$. Multiplying it by $z$ before averaging gives $\gamma-(u+v)=0$. The polynomial is therefore $z^2-\gamma z-1$, and (\ref{eq:witness}) is zero. Finally, two isolated depths carry no dose when the concentration is finite, which excludes equality.

\paragraph{Remark (meaning).} The covariance of $z$ and $z^2$ is $\langle z^3\rangle-\langle z\rangle\langle z^2\rangle=\gamma$. Their variances are $1$ and $\beta-1$. For $\beta>1$ their correlation coefficient is thus
\begin{equation}
\rho=\frac{\gamma}{\sqrt{\beta-1}},
\label{eq:corr}
\end{equation}
and the bound says $|\rho|\le1$. In a skewed profile the cubes $z^3$ on the two sides of the mean do not cancel. Large cubes come from ions far from the mean, and these same ions raise the fourth moment. For $\gamma=0$ the bound is $\beta\ge1$; for large $|\gamma|$ the kurtosis must grow at least as $\gamma^2$.

\section{No stronger bound follows from positivity}

\paragraph{Proposition 1.} Every pair with $\beta\ge1+\gamma^2$ belongs to some non-negative distribution. Every pair with $\beta>1+\gamma^2$ belongs to one with a finite density.

\emph{Proof.} For any real $g$, let $y_\pm=\frac12(g\pm\sqrt{g^2+4})$, so that $y_+y_-=-1$. Let $Y$ take the values $y_+$ and $y_-$ with probabilities
\begin{equation}
p_+=\frac{-y_-}{y_+-y_-},\qquad p_-=\frac{y_+}{y_+-y_-}.
\end{equation}
Both are positive, because $y_-<0<y_+$, and they sum to one. The mean is $(-y_-y_++y_+y_-)/(y_+-y_-)=0$, and the variance is
\begin{equation}
\langle Y^2\rangle=\frac{-y_-y_+^2+y_+y_-^2}{y_+-y_-}=-y_+y_-=1 .
\end{equation}
Both values obey $Y^2=gY+1$. Hence $\langle Y^3\rangle=g\langle Y^2\rangle+\langle Y\rangle=g$ and $\langle Y^4\rangle=\langle(gY+1)^2\rangle=g^2+1$.

Next let $Z=Y/\sqrt q$ with probability $q$, where $0<q\le1$, and $Z=0$ otherwise. Then $\langle Z^n\rangle=q^{1-n/2}\langle Y^n\rangle$ for $n\ge1$, which gives mean 0, variance 1 and
\begin{equation}
\gamma=\frac{g}{\sqrt q},\qquad \beta=\frac{1+g^2}{q}=\frac1q+\gamma^2 .
\end{equation}
An allowed pair has $\beta-\gamma^2\ge1$, so $q=1/(\beta-\gamma^2)$ and $g=\gamma\sqrt q$ realize it.

To obtain a density, spread each point into a box. Let $U$ be uniform and independent of $Z$, with mean 0 and variance 1, so that $\langle U^4\rangle=9/5$. Form $(Z+\sqrt r\,U)/\sqrt{1+r}$ with small $r>0$. If $Z$ has parameters $\gamma_0,\beta_0$, the terms odd in $U$ vanish, and
\begin{equation}
\gamma=\frac{\gamma_0}{(1+r)^{3/2}},\qquad
\beta=\frac{\beta_0+6r+\frac95r^2}{(1+r)^2}.
\end{equation}
For a prescribed pair one solves for $\gamma_0=\gamma(1+r)^{3/2}$ and $\beta_0=\beta(1+r)^2-6r-\frac95r^2$. As $r\to0$, $\beta_0-1-\gamma_0^2$ tends to $\beta-1-\gamma^2>0$. For small enough $r$ the pair $(\gamma_0,\beta_0)$ is therefore allowed, and the first part supplies $Z$.

\paragraph{Remark (numerical minimum).} The smallest kurtosis can also be sought without using the theorem. Place unknown non-negative weights at depths spaced by $0.01s$ between $z=-6$ and $z=6$, fix the total weight, mean, variance and skewness, and minimize $\langle z^4\rangle$ by linear programming. The minima are 1.0000, 1.4900 and 3.5600 for $\gamma=0$, $-0.7$ and $1.6$. They agree with $1+\gamma^2$ to the digits given.

\section{A second condition from the surface}

Theorem 1 does not use the fact that ions stop inside the target. This adds a condition that involves $R/s$.

\paragraph{Proposition 2.} If all ions lie at $x\ge0$, then
\begin{equation}
\gamma\ge\frac{s}{R}-\frac{R}{s}.
\label{eq:surface}
\end{equation}

\emph{Proof.} Since $x\ge0$ and $s>0$, $R>0$. Write $m_n=\langle x^n\rangle$. With $x=R+sz$ and Lemma 1,
\begin{equation}
m_1=R,\qquad m_2=R^2+s^2,\qquad m_3=R^3+3Rs^2+\gamma s^3 .
\end{equation}
The function $x(x-m_2/m_1)^2$ is non-negative for $x\ge0$, hence
\begin{equation}
0\le m_3-2\frac{m_2}{m_1}m_2+\frac{m_2^2}{m_1^2}m_1=m_3-\frac{m_2^2}{m_1}.
\end{equation}
Multiplication by $m_1>0$ gives
\begin{align}
0&\le R^4+3R^2s^2+\gamma Rs^3-(R^4+2R^2s^2+s^4)\nonumber\\
&=R^2s^2+\gamma Rs^3-s^4 ,
\end{align}
and division by $Rs^3>0$ gives (\ref{eq:surface}).

This condition matters for shallow, broad profiles. For $s<R$ it limits how negative the skewness can be; for $s>R$ it requires a positive skewness. Take $R=60$ nm, $s=50$ nm, $\gamma=-0.60$, $\beta=2.90$. The first test is passed, since $2.90-1-0.36=1.54$. The surface, however, requires $\gamma\ge0.833-1.200=-0.367$, so no profile confined to $x\ge0$ has these moments. This rejects the entry only if its moments refer to ions retained in the target. Moments computed for an infinite medium, or those of a fitted curve not cut at the surface, include weight at $x<0$ and need not obey (\ref{eq:surface}); for light ions of low energy in heavy targets they can violate it without any error in the table. For a deep, narrow profile, $R\gg s$, the limit is close to $-R/s$ and does not restrict a moderate skewness.

\section{Judging a table entry}

Let $\gamma$ and $\beta$ be rounded, each with a largest error $h$. The most favourable unrounded values are the largest kurtosis and the skewness nearest zero. The entry is impossible if even these fail:
\begin{equation}
\beta+h-1-\left[\max(|\gamma|-h,0)\right]^2<0 .
\label{eq:round}
\end{equation}
Four invented entries with two decimals, $h=0.005$, illustrate the test when $\beta$ is read as the full kurtosis. Here ``allowed'' refers to the printed pair; if it passes only narrowly, the unrounded values may still fail.

\begin{center}
\begin{tabular}{lrrrrl}
 & $\gamma$ & $\beta$ & $\beta-1-\gamma^2$ & left of (\ref{eq:round}) & verdict\\
A & 0.30 & 2.90 & 1.810 & 1.818 & allowed\\
B & 1.60 & 3.20 & $-0.360$ & $-0.339$ & impossible\\
C & 1.40 & 2.95 & $-0.010$ & 0.009 & undecided\\
D & $-0.20$ & 0.15 & $-0.890$ & $-0.883$ & impossible
\end{tabular}
\end{center}

Entry B fails although its kurtosis exceeds the Gaussian value. By (\ref{eq:witness}) it would require a squared quantity to have the average $-0.36$. Entry D fails as a full kurtosis, but if the column lists the excess, then $\beta=3.15$ and the margin is $+2.11$. Read in the same way, entry B would have $\beta=6.20$ and a margin of $+2.64$. The convention must be settled before either entry is rejected.

Entry C violates the bound as printed, yet real densities round to it. The construction of Proposition 1 with $\gamma=1.396$, $\beta=2.954$, $R=155.0$ nm, $s=82.3$ nm and $r=10^{-4}$ gives three boxes of half-width 1.43 nm, centred at 111.9, 155.0 and 313.0 nm, with dose fractions 0.7822, 0.0046 and 0.2133. Such a profile does not resemble an ordinary implant. Passing the test shows that some non-negative profile has these values of $\gamma$ and $\beta$. It does not show that such a profile fits inside the target with the listed $R$ and $s$, that the entry is accurate, or that a chosen family of curves can reproduce it.

A violation larger than rounding allows proves that $\gamma$ and $\beta$, read as skewness and full kurtosis, are not moments of one common non-negative profile. It does not tell which number is wrong. If the two were taken from different profiles, the theorem does not apply to the pair.

\section{Worked example: a profile with a channelled tail}

Consider a model profile with a dose of $10^{14}$ cm$^{-2}$. The main peak, 95\% of the dose, joins two half-Gaussians at 150 nm, with widths of 75 nm towards the surface and 65 nm towards the bulk; it is cut at $x=0$ and renormalized. The other 5\% represents channelled ions and follows the gamma law $x^3e^{-x/L}/(6L^4)$ with $L=80$ nm. Integration gives
\begin{equation}
R=155.0\ \text{nm},\quad s=82.3\ \text{nm},\quad \gamma=1.778,\quad \beta=12.55 .
\end{equation}
The bound is $1+\gamma^2=4.16$, so the margin is $12.55-4.16=8.39$. Direct integration of the left side of (\ref{eq:witness}) also gives 8.39. One million ions drawn at random from the profile give $\gamma=1.780\pm0.015$ and $\beta=12.54\pm0.18$ (standard errors, estimated from 20 blocks of ions).

From (\ref{eq:roots}), $z_-=-0.449$ and $z_+=2.227$, which correspond to depths of 118.0 and 338.3 nm. The margin would vanish only if all ions lay at two such depths. The correlation (\ref{eq:corr}) is $1.778/\sqrt{11.546}=0.523$, well below one. The surface condition requires $\gamma\ge-1.35$ and is also met.

\paragraph{Relation to a real implant.} The depths and the dose are rough values in the regime of silicon, an n-type dopant, implanted into InP at about 150 keV. The skewness of 1.8 and the kurtosis of 12.5 follow from the chosen tail and should not be taken as typical of this implant. For the sizes chosen below, a finite measured depth changes $\gamma$ and $\beta$ most; a deeper measurement or a longer anneal can reverse this order. If the profile is seen only to 600 nm, 0.3\% of the dose is missed, yet $\gamma$ falls to 0.98 and $\beta$ to 6.0, because the third and fourth powers give the deepest ions great weight. The margin is then 4.0. An anneal with constant diffusivity, a reflecting surface and $\sqrt{2Dt}=20$ nm, applied to the full profile, gives $\gamma=1.67$, $\beta=11.6$ and a margin of 7.8. Leaving the main peak uncut would place 2.4\% of it outside the target and give $\gamma=1.45$, $\beta=11.1$. Each of these profiles remains non-negative, so the bound survives while the moments move.

Two other effects, the dilution of the target by the implanted ions and its erosion by sputtering, are small here. The peak concentration is $5.7\times10^{18}$ cm$^{-3}$, a fraction $1.4\times10^{-4}$ of the InP atom density of about $4.0\times10^{22}$ cm$^{-3}$. With an assumed yield of 2 atoms per ion, sputtering removes about 0.05 nm. Lattice damage is not examined; at this dose it need not be small, and it can change the channelled fraction and hence the moments, though not the bound.

\section{Violations without a misprint}

\paragraph{Signed curves.} A fitted curve may have the prescribed moments and still go negative. Consider
\begin{equation}
n(z)=\frac{e^{-z^2/2}}{\sqrt{2\pi}}\left[1+\frac{\kappa}{24}(z^4-6z^2+3)\right].
\end{equation}
The Gaussian averages of $z^2,z^4,z^6,z^8$ are $1,3,15,105$. The correction therefore adds nothing to the area ($3-6+3=0$) or to the variance ($15-18+3=0$). It adds $\kappa(105-90+9)/24=\kappa$ to the fourth moment, and symmetry keeps $\gamma=0$. For $\kappa=-2.2$ this gives $\beta=0.8<1$. The curve is negative at large $|z|$, with a negative area of 1.5\% of the net dose. The algebra of (\ref{eq:witness}) still holds, but its left side is no longer an average with non-negative weight.

\paragraph{Corrected sample estimates.} Moments of $n$ simulated ions computed with plain $1/n$ averages obey the bound, because the sample is itself a non-negative distribution. A bias-corrected estimate need not. If $b$ is the plain kurtosis, one corrected value is
\begin{equation}
\hat\beta=3+\frac{n-1}{(n-2)(n-3)}\left[(n+1)(b-3)+6\right].
\end{equation}
Five ions at 100 nm and five at 200 nm have $\gamma=0$ and $b=1$, the case of equality. The correction gives $\hat\beta=3+\frac{9}{56}(-22+6)=0.43$, below the bound. For fixed $b$ and growing $n$ the prefactor times $(n+1)$ tends to one and the term with 6 tends to zero, so $\hat\beta\to b$. Since the plain moments of a sample always obey the bound, a violation by its corrected estimates is a property of the estimator. It can be large when the ions are few. Plain moments of a sample pass automatically before rounding. For them a violation larger than rounding allows points to an error of calculation or transcription, to a width computed with $n-1$ in place of $n$, or to a kurtosis read in the wrong convention, not to a poor simulation.

The main values quoted in this text are collected in the numerical output.

\section*{Computed values}
\begin{verbatim}
INPUT (rough regime: Si into InP, about 150 keV)
dose 1.0e+14 cm^-2; peak mode 150 nm
half-Gaussian widths: front 75 nm, back 65 nm
tail: fraction 0.05, gamma-law shape 4, scale 80 nm
EXAMPLE PROFILE
quadrature: R=155.0 nm, s=82.3 nm, gamma=1.778, beta=12.546, margin=8.386
bound 1+gamma^2 = 4.160
mean of squared witness polynomial = 8.386
witness polynomial vanishes at 118.0 nm and 338.3 nm
correlation of z and z^2 = 0.523
surface limit on skewness s/R-R/s = -1.351
sampled ions (1000000): gamma=1.780 +- 0.015, beta=12.54 +- 0.18
SMALLEST KURTOSIS BY LINEAR PROGRAMMING
gamma=0.00: minimum 1.0000, bound 1.0000
gamma=-0.70: minimum 1.4900, bound 1.4900
gamma=1.60: minimum 3.5600, bound 3.5600
TABLE ENTRIES (rounding half-width 0.005)
A: gamma=0.30, beta=2.90, bound=1.0900, margin=1.8100, best=1.8180: allowed
B: gamma=1.60, beta=3.20, bound=3.5600, margin=-0.3600, best=-0.3390: impossible
C: gamma=1.40, beta=2.95, bound=2.9600, margin=-0.0100, best=0.0090: undecided (rounding)
D: gamma=-0.20, beta=0.15, bound=1.0400, margin=-0.8900, best=-0.8830: impossible
D read as excess: beta=3.15, margin=2.11
density that rounds to C: gamma=1.396, beta=2.954
  box centres (nm): 111.9, 155.0, 313.0 ; half-width 1.43 nm
  dose fractions: 0.7822, 0.0046, 0.2133
E: R=60 nm, s=50 nm, gamma=-0.60, beta=2.90, margin=1.54
  least skewness at x>=0: formula -0.3667, linear programming -0.3666
WHERE THE PREMISES FAIL
signed curve: beta=0.800, |gamma|=0.000, negative area 0.0152 of the net dose
ten ions, 5 at 100 nm and 5 at 200 nm: plain beta=1.000, bias-corrected beta=0.429
EFFECTS LEFT OUT OF THE EXAMPLE
anneal, sqrt(2Dt)=20 nm: R=155.2 nm, s=84.4 nm, gamma=1.670, beta=11.638, margin=7.849
profile seen only to 600 nm: R=153.3 nm, s=76.4 nm, gamma=0.983, beta=6.010, margin=4.044
dose fraction deeper than that = 0.00296
no cut at the surface: R=150.9 nm, s=86.3 nm, gamma=1.451, beta=11.149, margin=8.043
fraction of uncut main peak outside target = 0.0244
InP: lattice constant 0.587 nm, atom density 3.96e+22 cm^-3
peak concentration 5.66e+18 cm^-3, ratio to atom density 1.4e-04
sputtered thickness 0.051 nm (assumed yield 2 atoms per ion)
\end{verbatim}
